# Dirac Singularity at a Point Nucleus and Its Kato-Cusp Limit

Whoever builds a trial function or a basis for electrons near a heavy nucleus must decide which short-range factor to put into it. With the Schrödinger Hamiltonian and a point nucleus, an s function needs the slope of $e^{-Zr}$. With the Dirac Hamiltonian and the same nucleus, it needs a factor $r^{\gamma-1}$, which is infinite at the origin, and a slope that in general differs from $-Z$. With a nucleus of finite size the function is finite and has zero slope at the origin itself, and the point-nucleus forms can describe it only at radii well outside the nucleus. The theorem below gives the factor and the slope for one electron in a central field, and shows how the Dirac form passes into the Schrödinger form.

The power $r^{\gamma-1}$ does not contain the Kato cusp. Expanded in the fine-structure constant $\alpha$, it gives one plus a logarithm. The cusp comes from the regular series that multiplies the power.

## Setting and radial equations

Atomic units are used in the algebra, so the speed of light is $c=1/\alpha$. The energy $E$ does not include the rest energy. The potential is
$$V(r)=-\frac Zr+v(r),\qquad v(r)=v_0+v_1r+v_2r^2+\dots,$$
where the series for $v$ converges near $r=0$ and does not depend on $\alpha$. We assume $Z>0$ and $Z\alpha<1$. The energy measured from the shifted zero is $\varepsilon=E-v_0$.

For an $s_{1/2}$ state write the upper and lower halves of the Dirac spinor as $g(r)\chi$ and $-if(r)(\boldsymbol\sigma\cdot\hat{\mathbf r})\chi$, with a constant two-component spinor $\chi$. The Dirac equation is then the pair
$$c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_{\rm low}=(E-V)\psi_{\rm up},\qquad c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_{\rm up}=(E-V+2c^2)\psi_{\rm low}.$$
With $\mathbf p=-i\nabla$ we have $\boldsymbol\sigma\cdot\mathbf p\,(g\chi)=-ig'(\boldsymbol\sigma\cdot\hat{\mathbf r})\chi$. The field $f\hat{\mathbf r}$ has no curl and its divergence is $f'+2f/r$, so $\boldsymbol\sigma\cdot\mathbf p\,\psi_{\rm low}=-(f'+2f/r)\chi$. Hence
$$g'=\alpha\left(E-V+\frac{2}{\alpha^2}\right)f,\qquad f'+\frac{2f}{r}=-\alpha(E-V)g .$$

Put $G=rg$ and $rf=\alpha\varphi$. The factor $\alpha$ keeps $\varphi$ finite in the nonrelativistic limit. Since $rG'=G+r^2g'$ and $r(rf)'+rf=r^2(f'+2f/r)$, the equations become
$$rG'=G+(2r+\alpha^2w)\varphi,\qquad r\varphi'=-\varphi-wG, \tag{1}$$
$$w=r(E-V)=Z+\varepsilon r-v_1r^2-v_2r^3-\dots$$

A solution is called regular if the Coulomb energy near the nucleus is finite, that is, if $\int_0(G^2+\alpha^2\varphi^2)\,dr/r$ converges.

## Theorem

**(a)** Up to a constant factor there is one regular solution near $r=0$. With $\gamma=\sqrt{1-Z^2\alpha^2}$ it has the form
$$g=a_0r^{\gamma-1}\left[1+Ar+O(r^2)\right],\qquad a_0\ne0, \tag{2}$$
$$A=-Z\,\frac{2(\gamma+2)+(2\gamma+3)\alpha^2\varepsilon}{(1+\gamma)(1+2\gamma)} . \tag{3}$$

**(b)** For small $\alpha$, at fixed $\varepsilon$ and fixed small $r>0$,
$$\ln\frac g{a_0}=-\frac{Z^2\alpha^2}{2}\ln r-Zr-\frac56Z\alpha^2\left(\varepsilon+\frac{Z^2}{2}\right)r+\dots, \tag{4}$$
where the omitted terms are of second or higher power in $r$, or of fourth or higher order in $\alpha$.

The first term of (4) is the logarithm, the second is the Kato cusp, and the third is a relativistic change of the slope.

## Lemma 1: the exponent

Insert $G=r^p\sum_n a_nr^n$ and $\varphi=r^p\sum_n b_nr^n$ into (1). The lowest power of $r$ gives
$$(p-1)a_0=\alpha^2Zb_0,\qquad (p+1)b_0=-Za_0 .$$
Multiply the first equation by $p+1$ and use the second:
$$(p^2-1)a_0=-\alpha^2Z^2a_0 .$$
If $a_0$ were zero, $b_0$ could differ from zero only for $p=-1$, and the first equation would then give $b_0=0$ after all. So $a_0\neq0$ and $p^2=1-Z^2\alpha^2$, which means $p=\pm\gamma$. For $p=\gamma$,
$$b_0=-\frac{Z}{1+\gamma}a_0,\qquad \frac fg\to-\frac{Z\alpha}{1+\gamma}\quad(r\to0). \tag{5}$$
The minus sign belongs to the phase chosen for the lower spinor.

The physical reason for the changed exponent can be read from (1). In the Schrödinger equation the kinetic term scales as $1/r^2$ and overrules the potential $Z/r$ at short distance. In the Dirac equation the kinetic term is of first order in derivatives and scales as $1/r$, like the potential. The strength $Z\alpha$ therefore enters the leading power. The rest-energy term $2r\varphi$ comes one power of $r$ later, and it is this term that produces the cusp.

## Lemma 2: the series exists and the solution is unique

Let $u_n$ be the column $(a_n,b_n)$. At order $n\ge1$, with $p=\gamma$, equations (1) read
$$\begin{pmatrix}n+\gamma-1&-\alpha^2Z\\ Z&n+\gamma+1\end{pmatrix}u_n=\sum_{k=1}^nM_ku_{n-k}, \tag{6}$$
where the matrices $M_k$ hold the coefficients of $r^k$ in $2r+\alpha^2w$ and $-w$. The determinant on the left is
$$(n+\gamma)^2-1+\alpha^2Z^2=(n+\gamma)^2-\gamma^2=n(n+2\gamma),$$
which is never zero for $n\ge1$. Every $u_n$ is thus fixed by $u_0$.

The series also converges. The inverse matrix has entries of order $n$ divided by $n(n+2\gamma)$, so its norm is at most $C/n$ with some constant $C$. Because the series for $v$ converges, $\|M_k\|\le KR^{-k}$ with some $K$ and $R$. Choose $B$ so that $RB-1\ge CK$ and suppose $|u_m|\le B^m|u_0|$ for all $m<n$. Then
$$|u_n|\le\frac{CK}{n}B^n|u_0|\sum_{k\ge1}(RB)^{-k}=\frac{CK}{n(RB-1)}B^n|u_0|\le B^n|u_0| .$$
By induction the series converges for $r<1/B$. The same constants serve for all sufficiently small $\alpha^2$, including $\alpha^2=0$, so the sum is a smooth function of $\alpha^2$ and may be expanded term by term.

Now let $(G_2,\varphi_2)$ be a solution independent of this one, which we call $(G_1,\varphi_1)$. From (1),
$$r(G_1\varphi_2-G_2\varphi_1)'=0,$$
because the diagonal coefficients $+1$ and $-1$ cancel and the off-diagonal terms cancel in pairs. The bracket is a nonzero constant. As $G_1$ and $\varphi_1$ vanish like $r^\gamma$, the sum $|G_2|+|\varphi_2|$ must grow at least like $r^{-\gamma}$. The integral that defines regularity is then at least of the form $\int_0r^{-2\gamma-1}dr$, which diverges. For the first solution it is $\int_0r^{2\gamma-1}dr$, which converges. The regular solution is unique up to a factor.

**Remark on the selection rule.** Square integrability alone rejects the second solution if $\int_0r^{-2\gamma}dr$ diverges, that is, if $\gamma\ge1/2$. The limit $\gamma=1/2$ lies at $Z=\sqrt3/(2\alpha)=118.7$. Beyond it, up to $Z\alpha=1$, finite Coulomb energy is the condition that decides.

## Lemma 3: the slope

For $n=1$, equation (6) consists of
$$\gamma a_1-\alpha^2Zb_1=(2+\alpha^2\varepsilon)b_0,\qquad(\gamma+2)b_1+Za_1=-\varepsilon a_0 .$$
To remove $b_1$, multiply the first by $\gamma+2$, the second by $\alpha^2Z$, and add:
$$\left[\gamma(\gamma+2)+\alpha^2Z^2\right]a_1=(\gamma+2)(2+\alpha^2\varepsilon)b_0-\alpha^2Z\varepsilon a_0 .$$
The bracket is $1+2\gamma$, since $\gamma^2+\alpha^2Z^2=1$. With $b_0$ from (5),
$$a_1=-Za_0\,\frac{(\gamma+2)(2+\alpha^2\varepsilon)+(1+\gamma)\alpha^2\varepsilon}{(1+\gamma)(1+2\gamma)} .$$
Collecting the terms in $\varepsilon$ gives $(2\gamma+3)\alpha^2\varepsilon$, and $A=a_1/a_0$ is formula (3). The constant $v_0$ enters through $\varepsilon$, while $v_1$ first appears at $n=2$. Together with Lemmas 1 and 2 this proves part (a).

## Proof of part (b)

Let $\delta=Z^2\alpha^2/2$. Then $\gamma=1-\delta+O(\alpha^4)$, and the power contributes
$$\ln r^{\gamma-1}=(\gamma-1)\ln r=-\delta\ln r+O(\alpha^4\ln r) .$$
In (3) the numerator is
$$2(3-\delta)+5\alpha^2\varepsilon=6\left(1-\frac{\delta}{3}+\frac56\alpha^2\varepsilon\right)$$
and the denominator is
$$(2-\delta)(3-2\delta)=6\left(1-\frac76\delta\right),$$
both up to $O(\alpha^4)$. Their quotient has the $\delta$ coefficient $7/6-1/3=5/6$, so
$$A=-Z\left[1+\frac56\alpha^2\left(\varepsilon+\frac{Z^2}{2}\right)\right]+O(\alpha^4). \tag{7}$$
Since $\ln(1+Ar+O(r^2))=Ar+O(r^2)$, the sum of the two contributions is (4). This completes the proof.

Exponentiation of (4) gives the form in which the two effects appear as factors:
$$\frac g{a_0}=(1-Zr)\left(1-\frac{Z^2\alpha^2}{2}\ln r\right)-\frac56Z\alpha^2\left(\varepsilon+\frac{Z^2}{2}\right)r+\dots$$

**Remark on the Kato condition.** At $\alpha=0$ we have $\gamma=1$ and $A=-Z$, hence $g'(0)=-Zg(0)$. In this model the result holds for every energy and every regular $v$. Relativity removes that independence: by (7) the slope depends on $\varepsilon$ at order $\alpha^2$.

**Remark on the unit of length.** The logarithm of $r$ refers to $r$ in bohr. If $r=\ell\tilde r$, then $r^{\gamma-1}=\ell^{\gamma-1}\tilde r^{\gamma-1}$, and the constant $\ell^{\gamma-1}$ goes into $a_0$. A statement about the constant beside the logarithm needs a normalized function.

**Remark on the order of limits.** For any $\alpha>0$, $g/a_0$ grows without bound as $r\to0$. If $\alpha\to0$ is taken first, $g/a_0$ tends to $1-Zr+\dots$, which is finite at the origin. The logarithmic form of $g$ requires $\delta|\ln r|\ll1$ and fails at small enough $r$, however small $\alpha$ is. The power itself has no such restriction.

**Remark on finite nuclei.** If the charge is spread out so that $V$ is finite and analytic at $r=0$, set $Z=0$ in (1). The lowest-order equations of Lemma 1 become $(p-1)a_0=0$ and $(p+1)b_0=0$. The root $p=1$ has $b_0=0$ and $a_0\ne0$, and Lemmas 2 and 3 hold unchanged for it. Then $\gamma=1$ and $A=0$, so $g$ is finite and has zero slope at the origin. Outside the nucleus the potential is $-Z/r$ again, but matching at the surface adds some of the second solution of Lemma 2, which behaves as $G\sim r^{-\gamma}$. By the constant bracket of Lemma 2, the resulting change of $\varphi/G$ falls off roughly as $r^{-2\gamma}$ while $Zr\ll1$. By (1), the change of $rG'/G$ carries the further factor $2r+\alpha^2Z$, so it falls as $r^{-2\gamma}$ only for $r$ well below $Z\alpha^2/2$ and more slowly, as $r^{1-2\gamma}$, beyond. The size of the error depends strongly on $Z$. For a uniformly charged sphere, the normalized 1s function of Hg$^{79+}$ lies about 3% below the point-nucleus form at the surface and 0.4% below it at five nuclear radii, while for Ca$^{19+}$ the difference at the surface is about 0.15%.

**Remark on scope.** The expansion concerns the large component of the Dirac function. A transformation that mixes the components changes the function, and (4) cannot be carried over to it unchanged. The coalescence of two electrons is a separate problem.

## Corollary: the hydrogenic 1s function

Let $v=0$. Then
$$G=Nr^\gamma e^{-Zr},\qquad\varphi=-\frac{Z}{1+\gamma}G,\qquad E=\frac{\gamma-1}{\alpha^2} \tag{8}$$
solves (1). To see this, note that $rG'=(\gamma-Zr)G$ and compare powers of $r$. The first equation requires
$$\gamma-1=-\frac{\alpha^2Z^2}{1+\gamma},\qquad -Z=-\frac{Z(2+\alpha^2E)}{1+\gamma}.$$
Both hold, since $\alpha^2Z^2=(1-\gamma)(1+\gamma)$ and $2+\alpha^2E=1+\gamma$. The second equation requires
$$-\frac{Z\gamma}{1+\gamma}=\frac{Z}{1+\gamma}-Z,\qquad \frac{Z^2}{1+\gamma}=-E,$$
which hold for the same reasons. Here the series slope is $A=-Z$ for every allowed $Z\alpha$. In agreement with (7), $\varepsilon+Z^2/2$ vanishes at leading order for this state.

The normalization $\int_0^\infty(G^2+\alpha^2\varphi^2)dr=1$ contains the factor
$$1+\frac{\alpha^2Z^2}{(1+\gamma)^2}=1+\frac{1-\gamma}{1+\gamma}=\frac{2}{1+\gamma},$$
so that
$$N^2\,\frac{2}{1+\gamma}\,\frac{\Gamma(2\gamma+1)}{(2Z)^{2\gamma+1}}=1 .$$
The normalized Schrödinger function is $g_{\rm NR}=2Z^{3/2}e^{-Zr}$. With $x=2Zr$, the ratio of the two functions is
$$\frac{g}{g_{\rm NR}}=x^{\gamma-1}\sqrt{\frac{1+\gamma}{\Gamma(2\gamma+1)}} . \tag{9}$$

For small $\delta$ we need the derivative of $\ln\Gamma$ at 3. From $\Gamma(3+h)=(2+h)(1+h)\Gamma(1+h)$ it is $\frac12+1-\gamma_E$, where $\gamma_E=-\Gamma'(1)=0.5772$ is Euler's constant. Therefore
$$\ln\frac g{g_{\rm NR}}=-\delta\ln x-\frac\delta4+\delta\left(\frac32-\gamma_E\right)+O(\alpha^4),$$
and hence
$$\frac g{g_{\rm NR}}=1+\frac{Z^2\alpha^2}{2}\left[\frac54-\gamma_E-\ln(2Zr)\right]+O(\alpha^4). \tag{10}$$

The logarithmic derivative of the Dirac function is $g'/g=(\gamma-1)/r-Z$. Its singular part equals the cusp part at
$$r_c=\frac{1-\gamma}{Z}\approx\frac{Z\alpha^2}{2}.$$
Inside $r_c$ the power controls the slope, and outside it the exponential does. At $r_c$ a trial function with the factor $e^{-Zr}$ alone has half the correct logarithmic derivative.

## Worked example: Ca$^{19+}$ and Hg$^{79+}$

These one-electron ions are treated with the Dirac equation for a fixed point nucleus. Nuclear size, nuclear recoil and quantum-electrodynamic corrections are left out.

For Hg$^{79+}$, $Z\alpha=80\times0.00729735=0.58379$ and
$$\gamma=\sqrt{1-0.58379^2}=0.81191 .$$
The exponent of $g$ is $-0.18809$, while its leading approximation $-(Z\alpha)^2/2$ is $-0.17040$. The 1s energy from (8) is $-3532.2$ hartree, or $-96116$ eV; the Schrödinger value $-Z^2/2$ is $-87076$ eV. The equal-slope radius is
$$r_c=\frac{0.18809}{80}=2.351\times10^{-3}\ \text{bohr}=1.244\times10^{-3}\ \text{Å}.$$
For Ca$^{19+}$, $\gamma=0.98929$ and $r_c=2.83\times10^{-4}$ Å.

At $r=10^{-3}$ Å in Hg$^{79+}$, $x=160\times10^{-3}/0.529177=0.3024$ and $\ln x=-1.196$. Formula (10) gives
$$1+0.17040\,(1.25-0.5772+1.196)=1.318 .$$
The full ratio (9) is 1.397, so the logarithmic formula is 5.6% too low relative to it. Further values are:

| $r$ (Å) | Ca$^{19+}$, (9) | Ca$^{19+}$, (10) | Hg$^{79+}$, (9) | Hg$^{79+}$, (10) |
|---|---|---|---|---|
| $10^{-2}$ | 1.010 | 1.010 | 0.906 | 0.926 |
| $10^{-3}$ | 1.035 | 1.035 | 1.397 | 1.318 |
| $10^{-4}$ | 1.061 | 1.059 | 2.155 | 1.711 |

For calcium the logarithm suffices at these radii to about 0.2% of the ratio. For mercury it does not, and the power must be kept. The radius $10^{-4}$ Å is only about 1.4 times the radius of the mercury nucleus; a uniformly charged sphere lowers the ratio there from 2.155 to about 2.11. The correction in (10) reaches one at $1.8\times10^{-5}$ Å for mercury, a radius inside the real nucleus, whose size is roughly $7\times10^{-5}$ Å. For calcium that radius is $4\times10^{-43}$ Å, which has a meaning only in the mathematics of the point model.

The 2s state of Hg$^{79+}$ shows the changed slope. Its energy was found by integrating the radial equations outward and adjusting $E$ until $G$ vanished at a large radius. The result is $-24622$ eV, or $-904.8$ hartree, so $\alpha^2\varepsilon=-0.04818$. Formula (3) gives
$$\frac{A}{-Z}=\frac{2(2.81191)-4.62381\times0.04818}{1.81191\times2.62381}=1.136 .$$
The expansion (7) gives
$$1+\frac56\alpha^2(-904.8+3200)=1.102 .$$
For this state a function made of the correct power and the nonrelativistic slope $-Z$ would miss 12% of the linear coefficient $A$.

In a calculation with a point nucleus and a remaining potential $v$ that is regular at the origin, as assumed above, the choice for an $s_{1/2}$ function thus follows the Hamiltonian: $1-Zr$ for Schrödinger, and $r^{\gamma-1}(1+Ar)$ for Dirac. The logarithm may replace the power only where $\delta|\ln(2Zr)|$ is small over the radii that matter. Not every effective potential is regular in this sense. A local exchange potential proportional to $\rho^{1/3}$ diverges at the nucleus when the Dirac density behaves as $r^{2\gamma-2}$, and a gradient-corrected potential contains a $1/r$ term of its own where the density has a cusp. The theorem does not cover these cases.
